# Why gold's effective diffusivity in silicon falls as concentration squared: a program that tests the result

```python
"""
Gold in silicon by kick-out: Au_i <-> Au_s + I (I = silicon self-interstitial).
Result under test: when removal of I to the wafer surfaces is the slow step,
    D_eff = D_star / c^2,  D_star = D_I*C_I_eq/C_s_eq,  c = C_s/C_s_eq.
C_s, C_i, C_I, C_V: substitutional gold, interstitial gold, self-interstitials,
vacancies (cm^-3); suffix _eq: equilibrium with the surface source.
D_i, D_I, D_V: diffusivities (cm^2/s).  eps = D_I*C_I_eq/(D_i*C_i_eq).
The full reaction-diffusion balances are integrated with finite reaction rates,
and D_eff is read from its definition: gain beyond a plane / gradient there.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.special import erfinv, erfc

# Rough typical values for gold in silicon near 1000 degrees Celsius
T = 1273.0
C_s_eq = 1.0e16
C_I_eq, D_I = 6.0e11, 5.0e-6
C_i_eq, D_i = 5.0e13, 2.0e-5
C_V_eq, D_V = 6.0e12, 5.0e-7
capture_radius = 5.0e-8          # cm, for diffusion-limited reaction rates
thickness = 0.05                 # cm
anneal = 3600.0                  # s
half = thickness / 2

D_star = D_I * C_I_eq / C_s_eq
eps = D_I * C_I_eq / (D_i * C_i_eq)
beta = D_V * C_V_eq / (D_I * C_I_eq)

# Finite-volume grid from the surface (x = 0) to the mid-plane (x = half)
N = 160
x = half * np.linspace(0.0, 1.0, N + 1) ** 2
dx = np.diff(x)
faces = 0.5 * (x[1:] + x[:-1])
volume = np.diff(np.concatenate(([0.0], faces, [half])))


def simulate(times, Di=D_i, Cie=C_i_eq, DI=D_I, CIe=C_I_eq, vacancies=False):
    """Return scaled fields [time, node, (C_i, C_s, C_I, C_V)/equilibrium]."""
    k_kick = 4 * np.pi * capture_radius * DI
    k_vac = 4 * np.pi * capture_radius * Di if vacancies else 0.0
    diffusivity = np.array([Di, 0.0, DI, D_V])

    def rhs(t, y):
        f = y.reshape(N + 1, 4)
        gi, c, w, v = f.T
        r1 = k_kick * CIe * C_s_eq * (gi - c * w)       # Au_i -> Au_s + I
        r2 = k_vac * Cie * C_V_eq * (gi * v - c)        # Au_i + V -> Au_s
        flow = np.diff(f, axis=0) / dx[:, None]
        out = np.zeros_like(f)
        out[:-1] += flow
        out[1:] -= flow
        out *= diffusivity / volume[:, None]
        out[:, 0] -= (r1 + r2) / Cie
        out[:, 1] += (r1 + r2) / C_s_eq
        out[:, 2] += r1 / CIe
        out[:, 3] -= r2 / C_V_eq
        out[0, [0, 2, 3]] = 0.0                         # surface at equilibrium
        return out.ravel()

    start = np.zeros((N + 1, 4))
    start[:, 2:] = 1.0
    start[0, 0] = 1.0
    sol = solve_ivp(rhs, (0.0, times[-1]), start.ravel(), method="LSODA",
                    t_eval=times, rtol=1e-7, atol=1e-10, lband=4, uband=4)
    assert sol.success, sol.message
    return sol.y.T.reshape(len(times), N + 1, 4)


def around(t):
    return [0.98 * t, t, 1.02 * t]


def measured_diffusivity(u, t):
    """u: field at 0.98t, t, 1.02t. Diffusivity at every cell face."""
    rate = (u[2] - u[0]) / (0.04 * t)
    gain_beyond = np.cumsum((rate * volume)[::-1])[::-1][1:]
    return gain_beyond / (-np.diff(u[1]) / dx)


def at_faces(u):
    return 0.5 * (u[1:] + u[:-1])


def worst(a, b):
    return np.max(np.abs(a / b - 1))


window = (faces > 0.02 * half) & (faces < 0.9 * half)

# 1. Plentiful gold supply: inverse-square law, I storage, initial rise
rich = simulate([5.0] + around(100.0) + around(anneal), Di=100 * D_i)
late = rich[4:, :, 1]
c_rich = at_faces(late[1])[window]
D_rich = measured_diffusivity(late, anneal)[window]
slope = np.polyfit(np.log(c_rich), np.log(D_rich), 1)[0]
err_law = worst(D_rich, D_star / c_rich**2)
assert abs(slope + 2) < 0.03, slope
assert err_law < 0.03, err_law

early = rich[1:4]
u_early = C_s_eq * early[:, :, 1] - C_I_eq * early[:, :, 2]
mid = (faces > 0.02 * half) & (faces < 0.8 * half)
c_early = at_faces(early[1, :, 1])[mid]
D_u = measured_diffusivity(u_early, 100.0)[mid]
err_storage = worst(D_u, D_I / (1 + c_early**2 * C_s_eq / C_I_eq))
assert err_storage < 0.03, err_storage

A = C_s_eq * C_I_eq
C_start = (-C_I_eq + np.sqrt(C_I_eq**2 + 4 * A)) / 2
C_start_sim = C_s_eq * rich[0, -1, 1]
assert abs(C_start_sim / C_start - 1) < 0.02, C_start_sim / C_start

# 2. The example itself, and a gold-poor case in which the law must fail
real = simulate(around(anneal))
c_real = at_faces(real[1, :, 1])
D_real = measured_diffusivity(real[:, :, 1], anneal)
general = D_star * (1 + eps) / (c_real + eps) ** 2
err_real = worst(D_real[window], general[window])
assert err_real < 0.04, err_real
mass_action = real[1, :, 1] * real[1, :, 2] / real[1, :, 0]
err_mass = np.max(np.abs(mass_action - 1))
assert err_mass < 1e-3, err_mass

poor = simulate(around(anneal), Cie=C_i_eq / 20)
eps_poor = 20 * eps
c_poor = at_faces(poor[1, :, 1])[window]
D_poor = measured_diffusivity(poor[:, :, 1], anneal)[window]
err_poor = worst(D_poor, D_star * (1 + eps_poor) / (c_poor + eps_poor) ** 2)
overshoot = D_star / c_poor[-1] ** 2 / D_poor[-1]
assert err_poor < 0.04, err_poor
assert overshoot > 2, overshoot

# 3. Vacancies add a constant to the diffusivity
vac = simulate(around(anneal), Di=100 * D_i, vacancies=True)
c_vac = at_faces(vac[1, :, 1])[window]
D_vac = measured_diffusivity(vac[:, :, 1], anneal)[window]
err_vac = worst(D_vac, D_star * (1 / c_vac**2 + beta))
assert err_vac < 0.04, err_vac
real_vac = simulate([anneal], vacancies=True)


# 4. Wafer solution, in its limit: few I stored, mid-plane far below C_s_eq
def midplane(t):
    return 2 * C_s_eq / thickness * np.sqrt(np.pi * D_star * t)


limit = simulate(around(100.0) + [400.0], Di=100 * D_i,
                 DI=100 * D_I, CIe=C_I_eq / 100)
Cm_100, Cm_400 = C_s_eq * limit[1, -1, 1], C_s_eq * limit[3, -1, 1]
err_mid = abs(Cm_100 / midplane(100.0) - 1)
growth = np.log(Cm_400 / Cm_100) / np.log(4.0)
assert err_mid < 0.02, err_mid
assert abs(growth - 0.5) < 0.015, growth
inner = x >= 0.2 * half
shape = np.exp(erfinv(1 - x[inner] / half) ** 2)
err_shape = worst(limit[1, inner, 1] / limit[1, -1, 1], shape)
assert err_shape < 0.03, err_shape

# Sink strength that would match removal by the surfaces at mid-plane on the
# sink-free profile (sinks present from the start change that profile)
rate_mid = C_s_eq * (limit[2, -1, 1] - limit[0, -1, 1]) / 4.0
k2_sim = rate_mid / (D_I * C_I_eq * limit[1, -1, 2])
k2 = 2 * np.pi / thickness**2
assert abs(k2_sim / k2 - 1) < 0.05, k2_sim / k2

# Dislocation density with that sink strength (cylindrical cell, core radius r0)
r0 = 1.0e-7
density = 1.0e3
for _ in range(60):
    R = 1 / np.sqrt(np.pi * density)
    density = k2 * (np.log(R / r0) - 0.75) / (2 * np.pi)
R = 1 / np.sqrt(np.pi * density)
mean_excess = quad(lambda s: (R**2 - np.exp(2 * s)) ** 2 / (2 * R**2),
                   np.log(r0), np.log(R))[0]     # per unit generation / D_I
assert abs(1 / (mean_excess * k2) - 1) < 1e-3

# 5. Intrinsic carriers at the anneal (rough gap and density-of-states mass)
gap_eV, mass_ratio = 0.77, 1.1
kT = const.k * T
n_i = 2 * (mass_ratio * const.m_e * kT / (2 * np.pi * const.hbar**2)) ** 1.5
n_i *= np.exp(-gap_eV * const.e / (2 * kT)) * 1e-6

Cm = midplane(anneal)
cm = Cm / C_s_eq
Cm_sim = C_s_eq * real[1, -1, 1]
assert abs(Cm_sim / Cm - 1) < 0.12, Cm_sim / Cm

print(f"Temperature {T:.0f} K; thickness {thickness*1e4:.0f} um; time {anneal:.0f} s")
print(f"C_s_eq {C_s_eq:.1e}, C_I_eq {C_I_eq:.1e}, C_i_eq {C_i_eq:.1e} cm^-3")
print(f"D_I {D_I:.1e}, D_i {D_i:.1e} cm^2/s")
print(f"C_V_eq {C_V_eq:.1e} cm^-3, D_V {D_V:.1e} cm^2/s")
print(f"Capture radius {capture_radius*1e7:.2f} nm")
print(f"D_star = {D_star:.3e} cm^2/s = {D_star*1e8:.3e} um^2/s")
print(f"eps = {eps:.4f}; beta = {beta:.2f}")
print("D_eff in cm^2/s: c, inverse-square law, full simulation")
for c in (0.1, 0.2, 0.5):
    D_c = np.exp(np.interp(np.log(c), np.log(c_real[::-1]), np.log(D_real[::-1])))
    print(f"  {c:.1f}  {D_star/c**2:.3e}  {D_c:.3e}")
print(f"Mid-plane C_s, formula: {Cm:.3e} cm^-3 (c = {cm:.4f})")
print(f"Mid-plane C_s, full simulation: {Cm_sim:.3e} cm^-3")
print(f"Mid-plane formula/simulation - 1: {100*(Cm/Cm_sim-1):.1f} %")
print(f"D_eff at formula mid-plane c: {D_star/cm**2:.3e} cm^2/s")
print(f"Mid-plane C_I/C_I_eq: formula {1/cm:.2f}, simulation {real[1,-1,2]:.2f}")
print(f"Mid-plane C_i/C_i_eq, simulation: {real[1,-1,0]:.4f}")
print("Depth um, C_s formula, C_s simulation (cm^-3)")
for depth in (25e-4, 50e-4, 100e-4):
    C_form = Cm * np.exp(erfinv(1 - depth / half) ** 2)
    C_sim = C_s_eq * np.interp(depth, x, real[1, :, 1])
    print(f"  {depth*1e4:.0f}  {C_form:.3e}  {C_sim:.3e}")
print(f"Initial rise of C_s: formula {C_start:.3e}, run {C_start_sim:.3e} cm^-3")
print("Neglected effects, at the formula mid-plane c unless stated:")
print(f"  I storage, C_I/C_s: {100*C_I_eq/C_s_eq/cm**2:.2f} %")
print(f"  gold supply, change of D_eff: {100*((1+eps)*(cm/(cm+eps))**2-1):.1f} %")
print(f"  vacancies, change of D_eff: {100*beta*cm**2:.2f} %")
change = real_vac[0, -1, 1] / real[1, -1, 1] - 1
print(f"  vacancies, change of simulated mid-plane C_s: {100*change:.2f} %")
print(f"  finite surface C_s, shift/half-thickness: {100*erfc(np.sqrt(-np.log(cm))):.1f} %")
print(f"  sink strength matching surfaces on sink-free profile {k2:.0f} cm^-2, dislocations {density:.2e} cm^-2")
print(f"  dislocation core radius used {r0*1e7:.1f} nm")
print(f"  n_i {n_i:.2e} cm^-3 (gap {gap_eV} eV, mass {mass_ratio}); C_s_eq/n_i {C_s_eq/n_i:.1e}")
print("Tests (largest relative deviation unless stated):")
print(f"  log-log slope {slope:.4f}; inverse-square law {100*err_law:.2f} %")
print(f"  I-storage form {100*err_storage:.2f} %; mass action {err_mass:.1e}")
print(f"  gold-supply form: example {100*err_real:.2f} %, gold-poor {100*err_poor:.2f} %")
print(f"  gold-poor eps {eps_poor:.3f}, c {c_poor[-1]:.4f}: law too high by factor {overshoot:.2f}")
print(f"  vacancy form {100*err_vac:.2f} %")
print(f"  wafer limit: mid-plane {100*err_mid:.2f} %, shape {100*err_shape:.2f} %")
print(f"  growth exponent {growth:.4f}; sink strength ratio {k2_sim/k2:.4f}")
print("success")
```

Running it gives:

```
Temperature 1273 K; thickness 500 um; time 3600 s
C_s_eq 1.0e+16, C_I_eq 6.0e+11, C_i_eq 5.0e+13 cm^-3
D_I 5.0e-06, D_i 2.0e-05 cm^2/s
C_V_eq 6.0e+12 cm^-3, D_V 5.0e-07 cm^2/s
Capture radius 0.50 nm
D_star = 3.000e-10 cm^2/s = 3.000e-02 um^2/s
eps = 0.0030; beta = 1.00
D_eff in cm^2/s: c, inverse-square law, full simulation
  0.1  3.000e-08  2.811e-08
  0.2  7.500e-09  7.254e-09
  0.5  1.200e-09  1.183e-09
Mid-plane C_s, formula: 7.368e+14 cm^-3 (c = 0.0737)
Mid-plane C_s, full simulation: 6.924e+14 cm^-3
Mid-plane formula/simulation - 1: 6.4 %
D_eff at formula mid-plane c: 5.526e-08 cm^2/s
Mid-plane C_I/C_I_eq: formula 13.57, simulation 13.89
Mid-plane C_i/C_i_eq, simulation: 0.9616
Depth um, C_s formula, C_s simulation (cm^-3)
  25  2.850e+15  2.473e+15
  50  1.675e+15  1.545e+15
  100  1.050e+15  9.877e+14
Initial rise of C_s: formula 7.716e+13, run 7.682e+13 cm^-3
Neglected effects, at the formula mid-plane c unless stated:
  I storage, C_I/C_s: 1.11 %
  gold supply, change of D_eff: -7.4 %
  vacancies, change of D_eff: 0.54 %
  vacancies, change of simulated mid-plane C_s: 1.20 %
  finite surface C_s, shift/half-thickness: 2.2 %
  sink strength matching surfaces on sink-free profile 2513 cm^-2, dislocations 4.25e+03 cm^-2
  dislocation core radius used 1.0 nm
  n_i 7.57e+18 cm^-3 (gap 0.77 eV, mass 1.1); C_s_eq/n_i 1.3e-03
Tests (largest relative deviation unless stated):
  log-log slope -1.9963; inverse-square law 1.21 %
  I-storage form 0.26 %; mass action 2.3e-05
  gold-supply form: example 1.07 %, gold-poor 0.32 %
  gold-poor eps 0.060, c 0.0286: law too high by factor 9.07
  vacancy form 1.24 %
  wafer limit: mid-plane 1.00 %, shape 0.28 %
  growth exponent 0.5033; sink strength ratio 0.9947
success
```
